\section*{Transparency of a quantum well with a Hermitian ladder Coulomb interaction, part 1}

(Sections cited here and not found follow in the second part.)

\section{First derivation: an optical theorem}

\subsection{The result and its regime}

A pumped quantum well has electrons and holes in separate thermal distributions with a common temperature $T$. Let $\mu$ be the sum of their quasi-Fermi energies, including the band gap and confinement energies. In the ladder approximation with a static Hermitian Coulomb interaction, the continuum response at photon energy $\hbar\omega$ obeys
\begin{equation}
\operatorname{Im}\chi(\omega)=\pi\sum_{\mathbf k}N_{\mathbf k}|\Gamma_{\mathbf k}|^2\delta(E_{\mathbf k}-\hbar\omega),\qquad
\operatorname{sgn}N_{\mathbf k}=\operatorname{sgn}(E_{\mathbf k}-\mu),
\label{result}
\end{equation}
when dephasing tends to zero. Here $E_{\mathbf k}$ is the energy of a vertical electron-hole transition, $N_{\mathbf k}=1-f_{e\mathbf k}-f_{h\mathbf k}$ contains the occupations, and $\Gamma_{\mathbf k}$ is the dipole dressed by the interaction. Positive $\operatorname{Im}\chi$ means absorption and negative $\operatorname{Im}\chi$ means gain. The interaction changes the strength of both, but gain turns into absorption at $\hbar\omega=\mu$.

Besides the common temperature, four conditions belong to this statement. The same single-particle energies must enter $E_{\mathbf k}$ and the Fermi functions. The area of the well must tend to infinity before the dephasing tends to zero. The energy $\mu$ must lie inside the continuum, because below the transition edge the continuum absorption vanishes for the trivial reason that there are no states. Finally, the dressed dipole on the energy shell must be finite, and nonzero on both sides of $\mu$.

\subsection{The ladder equation}

Let $a_{\mathbf k}$ remove an electron and $b_{-\mathbf k}$ a hole, and define the pair operator $A_{\mathbf k}=b_{-\mathbf k}a_{\mathbf k}$. The field is $\mathcal E e^{-i\omega t}$ plus its complex conjugate. For one spin channel, in the rotating-wave approximation, the ladder Hamiltonian is
\begin{align}
H={}&\sum_{\mathbf k}\left(\varepsilon_{e\mathbf k}a^\dagger_{\mathbf k}a_{\mathbf k}
+\varepsilon_{h\mathbf k}b^\dagger_{-\mathbf k}b_{-\mathbf k}\right)
-\sum_{\mathbf k\mathbf k'}V_{\mathbf k\mathbf k'}A^\dagger_{\mathbf k}A_{\mathbf k'}\nonumber\\
&-\sum_{\mathbf k}\left(d_{\mathbf k}\mathcal E e^{-i\omega t}A^\dagger_{\mathbf k}+\text{h.c.}\right).
\end{align}
The minus sign before $V$ makes positive $V$ attractive. Since $H$ is Hermitian, $V^\dagger=V$. Exchange energies are taken as already contained in $\varepsilon_e$ and $\varepsilon_h$, and $E_{\mathbf k}=\varepsilon_{e\mathbf k}+\varepsilon_{h\mathbf k}$.

The pair operators do not obey the boson commutator. With $n_e=a^\dagger a$ and $n_h=b^\dagger b$ at the same pair label,
\begin{equation}
[A,A^\dagger]=(1-n_e)(1-n_h)-n_en_h=1-n_e-n_h .
\end{equation}
For different labels the commutator vanishes, and $[A_{\mathbf k},A_{\mathbf k'}]=0$. Also, $[A_{\mathbf k},H_0]=E_{\mathbf k}A_{\mathbf k}$ for the single-particle part $H_0$. Let $P_{\mathbf k}=\langle A_{\mathbf k}\rangle$. The Heisenberg equation $i\hbar\dot P=\langle[A,H]\rangle$ contains the average of $(1-n_e-n_h)_{\mathbf k}A_{\mathbf k'}$. The mean-field step replaces it by $N_{\mathbf k}P_{\mathbf k'}$. To first order in the field the occupations keep their prepared values, so
\begin{equation}
i\hbar\dot P_{\mathbf k}=(E_{\mathbf k}-i\gamma)P_{\mathbf k}
-N_{\mathbf k}\left(d_{\mathbf k}\mathcal E e^{-i\omega t}+\sum_{\mathbf k'}V_{\mathbf k\mathbf k'}P_{\mathbf k'}\right).
\end{equation}
The term $-i\gamma P$, with $\gamma>0$, has been added as a model of dephasing. Without a field or interaction it gives $|P|\propto e^{-\gamma t/\hbar}$, so the dephasing time is $T_2=\hbar/\gamma$.

Put $P_{\mathbf k}=p_{\mathbf k}\mathcal E e^{-i\omega t}$. The derivative on the left gives $\hbar\omega p_{\mathbf k}$. Moving the terms proportional to $p_{\mathbf k}$ to one side gives
\begin{equation}
(E_{\mathbf k}-\hbar\omega-i\gamma)p_{\mathbf k}=N_{\mathbf k}\Gamma_{\mathbf k},\qquad
\Gamma_{\mathbf k}=d_{\mathbf k}+\sum_{\mathbf k'}V_{\mathbf k\mathbf k'}p_{\mathbf k'} .
\label{ladder}
\end{equation}
Repeated substitution of the first relation in the second produces the ladder of electron-hole scatterings.

\subsection{From the response to gain}

The dipole operator conjugate to the field has positive-frequency average $\sum_{\mathbf k}d^*_{\mathbf k}P_{\mathbf k}$. Define for one spin
\begin{equation}
\chi=\sum_{\mathbf k}d^*_{\mathbf k}p_{\mathbf k}=d^\dagger p .
\end{equation}
With two equal spin channels, area $S$ and well width $L$, the dimensionless susceptibility is $\chi_3=2\chi/(\epsilon_0SL)$. For a background refractive index $n_r$ and small $\chi_3$, the wave number is
\begin{equation}
q=\frac{\omega}{c}\sqrt{n_r^2+\chi_3}\simeq\frac{\omega}{c}\left(n_r+\frac{\chi_3}{2n_r}\right).
\end{equation}
The intensity varies as $e^{-2\operatorname{Im}q\,z}$. The material gain is therefore
\begin{equation}
g=-\frac{\omega}{n_rc}\operatorname{Im}\chi_3
=-\frac{2\omega}{n_rc\,\epsilon_0SL}\operatorname{Im}\chi .
\label{gain}
\end{equation}
This refers to light that fills the well material. The gain of a waveguide mode also contains its confinement factor.

\subsection{The identity at finite dephasing}

Equation~(\ref{ladder}) gives $d=\Gamma-Vp$. Insert its adjoint in $\chi=d^\dagger p$:
\begin{equation}
\chi=\Gamma^\dagger p-p^\dagger V^\dagger p=\Gamma^\dagger p-p^\dagger Vp .
\end{equation}
The last number is real, since $(p^\dagger Vp)^*=p^\dagger V^\dagger p=p^\dagger Vp$. It contributes nothing to absorption. In the remaining term use $p_{\mathbf k}=N_{\mathbf k}\Gamma_{\mathbf k}/(E_{\mathbf k}-\hbar\omega-i\gamma)$ and
\begin{equation}
\operatorname{Im}\frac1{x-i\gamma}=\operatorname{Im}\frac{x+i\gamma}{x^2+\gamma^2}=\frac{\gamma}{x^2+\gamma^2}.
\end{equation}
The result is
\begin{equation}
\operatorname{Im}\chi=\sum_{\mathbf k}N_{\mathbf k}|\Gamma_{\mathbf k}|^2
\frac{\gamma}{(E_{\mathbf k}-\hbar\omega)^2+\gamma^2}.
\label{optical}
\end{equation}
This is an optical theorem: the imaginary part of the driven response equals a sum of squared transition amplitudes into the individual pair states. Each weight carries the sign of $N_{\mathbf k}$, because an inverted state emits.

At finite $\gamma$ the Lorentzian reaches states on both sides of $\mu$. Their positive and negative terms need not cancel at $\hbar\omega=\mu$, so Eq.~(\ref{optical}) alone does not put transparency there.

\subsection{The continuum limit and the thermal sign}

Let the area tend to infinity, so that the sum becomes an integral. Separate the energies within a small distance $\delta$ of $\hbar\omega$ from the rest. If $\int |N||\Gamma|^2/(E-\hbar\omega)^2$ over the outer region stays bounded, that region contributes at most $\gamma$ times a bounded number and vanishes. In the inner region, let $\Gamma$ approach a continuous limit uniformly. Its value on the energy shell can then be taken out, and the Lorentzian has area
\begin{equation}
\int_{-\delta}^{\delta}\frac{\gamma\,dx}{x^2+\gamma^2}=2\arctan\frac{\delta}{\gamma}\longrightarrow\pi .
\end{equation}
This gives the first part of Eq.~(\ref{result}). With the limits reversed, a finite well has isolated levels, and at a photon energy between them $\operatorname{Im}\chi$ simply tends to zero.

For the second part, let $\mu_e$ and $\mu_h$ be measured on the same scales as $\varepsilon_e$ and $\varepsilon_h$. A Fermi function satisfies $1-f=f e^{(\varepsilon-\mu)/k_BT}$ with its own $\varepsilon$ and $\mu$. Electrons and holes share the same $T$, so their exponents can be added. With different temperatures the sum would not depend on $E-\mu$ alone, and $N$ would generally change sign away from $\mu$. For the common temperature,
\begin{align}
N&=(1-f_e)(1-f_h)-f_ef_h\nonumber\\
&=f_ef_h\left[e^{(\varepsilon_e+\varepsilon_h-\mu_e-\mu_h)/k_BT}-1\right]
=f_ef_h\left[e^{(E-\mu)/k_BT}-1\right].
\label{thermal}
\end{align}
The factor $f_ef_h$ is positive, so $N$ has the sign of $E-\mu$. On the shell $E=\hbar\omega$, all terms in Eq.~(\ref{result}) then share the sign of $\hbar\omega-\mu$. This holds even when $\varepsilon_e$ and $\varepsilon_h$ vary along an anisotropic shell, since their sum alone fixes the sign. An isolated zero of $\Gamma$ elsewhere could make $\operatorname{Im}\chi$ vanish at another energy, but could not reverse its sign.

\subsection{Two ways to lose the result}

If $V$ is not Hermitian, the discarded term survives. From $\chi=\Gamma^\dagger p-p^\dagger V^\dagger p$,
\begin{equation}
-\operatorname{Im}(p^\dagger V^\dagger p)
=-\frac{p^\dagger V^\dagger p-p^\dagger Vp}{2i}
=p^\dagger\frac{V-V^\dagger}{2i}p .
\label{nonherm}
\end{equation}
For the replacement $V\to(1+i\eta)V$ with real $\eta$, this equals $\eta p^\dagger Vp$. It need not vanish at $\mu$.

The second failure comes from energies that do not match. Suppose the transition energy is $E_{\mathbf k}+\Delta_{\mathbf k}$, while the occupations still use energies that sum to $E_{\mathbf k}$. Then $N$ vanishes where $E_{\mathbf k}=\mu$, but that state meets light of energy $\mu+\Delta_{\mathbf k}$. For an isotropic well, transparency moves by $\Delta$ at that momentum. With the renormalized energies also in the Fermi functions, Eq.~(\ref{thermal}) applies to the new sum and transparency returns to $\mu$.

\subsection{A well for light near 1550 nm}

Take rough parameters of an InGaAsP/InP laser well: transition edge $E_0=0.80$ eV, width $L=6$ nm, in-plane masses $m_e=0.045m_0$ and $m_h=0.15m_0$, relative permittivity $\epsilon_r=13$, $n_r=3.5$, sheet density $n=2.0\times10^{12}\ \mathrm{cm^{-2}}$ and $T=300$ K. One parabolic subband is kept for each carrier. The two-dimensional density of states, including spin, is $m/(\pi\hbar^2)$, so
\begin{equation}
n=\frac{mk_BT}{\pi\hbar^2}\ln\left(1+e^{\mu/k_BT}\right),\quad
\mu=k_BT\ln\left(e^{n\pi\hbar^2/(mk_BT)}-1\right).
\end{equation}
Here $\mu$ is a single level measured from its subband edge. With $k_BT=25.85$ meV, the levels are 105.97 meV for electrons and 23.03 meV for holes. Their sum is 129.00 meV, so the separation on the full energy scale is 0.9290 eV, or about 1335 nm.

Let $x=\hbar^2k^2/(2m_r)$ be the pair energy above the edge, with reduced mass $m_r=0.0346m_0$. For one spin,
\begin{equation}
\frac1S\sum_{\mathbf k}\to\int\frac{k\,dk}{2\pi}=D\int dx,\quad
D=\frac{m_r}{2\pi\hbar^2}=0.0723\ \mathrm{eV^{-1}nm^{-2}} .
\end{equation}
The interaction is $V_{\mathbf k\mathbf k'}=v(|\mathbf k-\mathbf k'|)/S$, where $v(q)=e^2/[2\epsilon_0\epsilon_r(q+\kappa)]$. The static screening wave number is
\begin{equation}
\kappa=\frac{e^2}{2\epsilon_0\epsilon_r}\frac{m_ef_e(0)+m_hf_h(0)}{\pi\hbar^2}=0.438\ \mathrm{nm^{-1}} ,
\end{equation}
with the occupations taken at the subband edges. The dipole is $d=d_0/(1+x/E_0)$ with $d_0/e=0.8$ nm, and momenta end at $5\ \mathrm{nm^{-1}}$. Since $d$ is isotropic, the angular average $\bar v$ suffices. At zero dephasing, with $w=\hbar\omega-E_0$, the vertex equation is
\begin{equation}
\Gamma(x)=d(x)+D\int dx'\,\frac{\bar v(x,x')N(x')\Gamma(x')}{x'-w-i0}.
\end{equation}
It was solved by Gaussian quadrature after subtracting the numerator at $x'=w$. The subtracted part is integrated analytically, with $\int_0^X dx'/(x'-w-i0)=\ln[(X-w)/w]+i\pi$.

At $\hbar\omega=0.860$ eV, $x=60$ meV is shared as 46.2 meV for the electron and 13.8 meV for the hole. The occupations are 0.910 and 0.588, so $N=-0.498$. Also $(d/d_0)^2=1.075^{-2}=0.865$. Without interaction,
\begin{equation}
\frac{\operatorname{Im}\chi}{Sd_0^2}=\pi(0.0723)(-0.498)(0.865)=-0.098\ \mathrm{eV^{-1}nm^{-2}} .
\end{equation}
The ladder changes this to $-0.129\ \mathrm{eV^{-1}nm^{-2}}$. Equation~(\ref{gain}) turns the two values into gains of about 4700 and 6190 $\mathrm{cm^{-1}}$. Other energies give
\begin{center}
\begin{tabular}{ccc}
$\hbar\omega$ (eV)&free gain ($\mathrm{cm^{-1}}$)&ladder gain ($\mathrm{cm^{-1}}$)\\
0.810&6710&6320\\
0.890&2990&4390\\
0.920&743&1170\\
0.940&$-911$&$-1450$\\
0.970&$-3140$&$-4820$
\end{tabular}
\end{center}
Both signs change between 0.920 and 0.940 eV, as the theorem requires. Near the edge, however, the interaction lowers the gain. To first order in $V$, inverted states above the photon energy have $N/(x-w)<0$ and reduce the vertex, while inverted states below it increase the vertex. Uninverted states above $\mu$ have $N/(x-w)>0$ and also increase it. Near the edge most inverted states lie above the photon energy. At 0.810 eV the inverted states change $|\Gamma/d|^2$ by $-0.16$ at first order and the uninverted states by $+0.13$, which leaves a small reduction of 0.03. Summing the principal-value part to all orders gives 0.976, and scattering on the energy shell then lowers the factor to 0.942.

The two failures can be sized in the same well. With $\eta=0.1$ the zero-dephasing crossing moves by $-2.4$ meV. For the mismatch, use the momentum-dependent exchange energy
\begin{equation}
\Delta_{\mathbf k}=\sum_{\mathbf k'}(V_{0\mathbf k'}-V_{\mathbf k\mathbf k'})(f_{e\mathbf k'}+f_{h\mathbf k'}),
\end{equation}
whose value at $k=0$ is absorbed in the edge. At the momentum where $N=0$ it is 2.72 meV. With bare energies in the occupations and $T_2=800$ fs, the crossing moves by 2.66 meV. With the same exchange in the Fermi functions, at fixed $\mu_e$ and $\mu_h$, the shift is only $-0.07$ meV.

\section{Second derivation: the modes of the ladder}

\subsection{Symbols and starting point}

The pair energy is $E_{\mathbf k}$, the quasi-Fermi separation is $\mu$, and $N_{\mathbf k}=1-f_{e\mathbf k}-f_{h\mathbf k}$. The polarization per unit field $p$, the bare dipole $d$ and the Hermitian interaction $V$ obey
\begin{equation}
(E-\hbar\omega-i\gamma)p=N(d+Vp),\qquad \chi=d^\dagger p,
\label{start}
\end{equation}
where $E$ and $N$ are diagonal matrices. Positive $\operatorname{Im}\chi$ is absorption. The dressed dipole is $\Gamma=d+Vp$. The first derivation gave, for zero dephasing in the continuum, $\operatorname{Im}\chi=\pi\sum N|\Gamma|^2\delta(E-\hbar\omega)$. It also gave the thermal relation
\begin{equation}
N=f_ef_h\left[e^{(E-\mu)/k_BT}-1\right].
\label{thermal2}
\end{equation}
The second derivation starts again from Eq.~(\ref{start}) and uses Eq.~(\ref{thermal2}), but not the optical theorem. It finds the collective modes and the sign with which each absorbs.

The optical theorem and the thermal occupations place the change from gain to absorption at $\hbar\omega=\mu$ in the continuum at zero dephasing, provided the dressed dipole is finite on the energy shell and nonzero on both sides of $\mu$. It remains to carry out the second derivation, which starts again from the ladder equation and finds the collective modes and the sign with which each absorbs.

Numerical values quoted here were computed with a short program.
